# Does mass loss from heated MoS2 mean that molybdenum evaporated?

## Question

Suppose 20.00 mg of dry MoS$_2$ powder is held for 2 h at 773 K in dry air, in the crucible of a thermobalance. At the end the solid weighs 17.99 mg.

My reasoning is this. Oxidation adds oxygen, so it should make the solid heavier. The solid became lighter, and molybdenum oxide is known to be volatile, so molybdenum must have evaporated. The missing 2.01 mg, set against the 11.99 mg of Mo in the starting powder, would be a loss of nearly 17 percent of the metal.

Is that conclusion sound? If not, what would I have to measure to find out how much molybdenum really left?

## Answer

The conclusion does not follow. Oxidation does add oxygen, but here it also removes sulfur, and the sulfur that leaves is heavier than the oxygen that enters. The weight you describe is the one expected if all the sulfide became MoO$_3$ and every molybdenum atom stayed in the crucible. It does not prove that this happened, however, because other combinations of conversion and evaporation give the same weight.

### The mass balance without evaporation

Take complete conversion to stoichiometric MoO$_3$, with all sulfur leaving as SO$_2$. One Mo atom on the left requires one MoO$_3$ on the right, and two S atoms require two SO$_2$. The products then contain $3+2\times2=7$ oxygen atoms, which come from $7/2$ molecules of O$_2$:

$$
\mathrm{MoS_2}+\tfrac72\,\mathrm{O_2}\longrightarrow \mathrm{MoO_3}+2\,\mathrm{SO_2}.
$$

A balance that weighs the solid compares MoS$_2$ with MoO$_3$. Let $M$ denote molar mass. With 95.95 g/mol for Mo, 32.06 g/mol for S and 15.999 g/mol for O,

$$
M(\mathrm{MoS_2})=95.95+2(32.06)=160.07\ \mathrm{g/mol},
$$

$$
M(\mathrm{MoO_3})=95.95+3(15.999)=143.95\ \mathrm{g/mol}.
$$

Define the residue ratio $r=M(\mathrm{MoO_3})/M(\mathrm{MoS_2})=0.8993$. I count a loss as positive and refer it to the initial dry mass. The molybdenum cancels in the difference, so the fractional loss is

$$
1-r=\frac{2M_{\mathrm S}-3M_{\mathrm O}}{M(\mathrm{MoS_2})}
=\frac{64.12-48.00}{160.07}=0.1007 .
$$

The size is easy to remember. A sulfur atom weighs about as much as two oxygen atoms, so removing two S and adding three O is like removing four O and adding three. The net loss is about one oxygen mass per formula unit, or 16 parts in 160.

For your sample the retained oxide should weigh $20.00\times0.8993=17.99$ mg, a loss of 2.01 mg. The gas gives the same answer: 16.01 mg of SO$_2$ leaves while 13.99 mg of O$_2$ is taken from the air, and the difference is 2.01 mg (the last digit reflects rounding).

If the sulfur left as SO$_3$ instead, the reaction would need $9/2$ O$_2$ per MoS$_2$. The extra oxygen would leave with the gas, so the final mass of the solid would be the same as with SO$_2$.

Your figure of nearly 17 percent comes from $2.014/11.989=0.168$. The arithmetic is right, but it treats the missing mass as metal. In the retained-oxide case that mass is the difference between lost sulfur and gained oxygen, and the loss of metal is zero.

### Allowing for partial conversion and evaporation

Two fractions are needed, both relative to the initial number of Mo atoms:

- $x$ is the fraction whose sulfide has been converted to oxide, whether or not that oxide is still present;
- $e$ is the fraction that has left the crucible as oxide vapour.

Only converted material can evaporate in this model, so $0\le e\le x\le1$. The solid left behind contains a fraction $1-x$ of the Mo as MoS$_2$ and a fraction $x-e$ as MoO$_3$. Divided by the initial mass, the residue is

$$
\frac{m}{m_0}=(1-x)+r(x-e).
$$

The fractional loss $L=1-m/m_0$ follows by subtraction:

$$
L=1-(1-x)-r(x-e)=x-rx+re=x(1-r)+re .
$$

The first term is the exchange of sulfur for oxygen, and the second is evaporated oxide. The limits are as they should be: $x=e=0$ gives no loss, $x=1$ with $e=0$ gives 10.07 percent, and $x=e=1$ gives an empty crucible, $L=1$.

### What one weighing can tell you

Solving for the evaporated fraction gives

$$
e=\frac{L-x(1-r)}{r}.
$$

At fixed $L$, a larger $x$ means a smaller $e$, because more of the loss is explained by the exchange of atoms. The extremes of $e$ therefore lie at the extremes of $x$.

The smallest allowed $x$ is set by $e\le x$. At that limit $e=x$, and the loss formula becomes $L=x(1-r)+rx=x$. Hence the largest possible $e$ equals $L$: all the oxide formed has evaporated, and the rest is untouched sulfide.

The largest allowed $x$ is set either by $x\le1$ or by $e\ge0$. If $L\ge1-r$, we may put $x=1$, which gives $e=[L-(1-r)]/r$. If $L<1-r$, then $e$ reaches zero already at $x=L/(1-r)<1$. Together,

$$
\max\!\left(0,\frac{L-(1-r)}{r}\right)\le e\le L .
$$

Three readings show what this means:

- **A loss of 10.07 percent** allows any evaporated fraction from 0 to 10.07 percent. Complete conversion with no evaporation is at one end. At the other, about a tenth of the sulfide has been converted and all of its oxide has gone.
- **A loss of 6 percent** allows 0 to 6 percent. Without evaporation, it means a conversion of $0.06/0.1007$, or about 60 percent. A loss below 10 percent does not rule out evaporation.
- **A loss of 15 percent** requires at least $(0.15-0.1007)/0.8993=0.055$, so between 5.5 and 15 percent of the Mo has evaporated, provided that MoO$_3$ is the only oxide in the solid.

That last condition matters. If the residue is MoO$_2$, two S are replaced by only two O, and the loss with all Mo retained is

$$
\frac{2(32.06-15.999)}{160.07}=0.2007 .
$$

A mixture of MoO$_2$ and MoO$_3$ can therefore account for a 15 percent loss with no evaporation at all. The two explanations respond differently to further oxidation: MoO$_2$ that turns into MoO$_3$ gains oxygen, so the solid becomes heavier again, rising from 79.93 to 89.93 percent of the initial mass if the change is complete and no Mo leaves.

There is also a limit that needs no knowledge of the solid products. A residue that contains all the molybdenum cannot weigh less than the molybdenum itself. For pure MoS$_2$ the loss with all Mo retained is therefore at most $1-95.95/160.07$, or 40.06 percent. A greater loss proves by weight alone that Mo has left. A smaller one needs information about the products.

### The second measurement

Measure the sulfur that leaves. Let $n_0$ be the initial amount of MoS$_2$. If all sulfur from converted sulfide leaves as SO$_2$, each converted unit gives two molecules, and

$$
x=\frac{n(\mathrm{SO_2})}{2n_0}.
$$

If some leaves as SO$_3$, count the total sulfur in the gas instead. Sulfur held back in the solid, for instance as sulfate, would spoil the method. Once $x$ is known, the formula gives a single value of $e$, provided that MoO$_3$ is the only oxide in the solid. If MoO$_2$ may be present too, its lower oxygen content can pass for evaporation. In general $x$ and $L$ then leave a range for $e$, and you also need the proportions of the two oxides in the residue, or an assay of its Mo. Your sample is an exception. If the sulfur shows that $x=1$, a residue of 17.99 mg requires all the Mo, within the measurement errors, because MoO$_3$ is the heavier of the two oxides per Mo atom.

This inversion was tested on a simulated powder in which atoms were converted and evaporated at random and then counted. The gas gave $x=0.8507$ and the residue gave $L=0.1779$, so

$$
e=\frac{0.1779-0.8507\times0.1007}{0.8993}\approx0.103 .
$$

The direct count of missing Mo atoms was 10.25 percent, and the formula with unrounded inputs gives the same.

The method tolerates a modest error in $x$. At fixed $L$, the formula gives $\delta e=-\delta x\,(1-r)/r=-0.112\,\delta x$, so an error of one percentage point in conversion shifts $e$ by about 0.11 percentage point. A weighing error of 0.02 mg does the same, since $0.02/17.99=0.0011$. Alternatively, a chemical assay of the Mo in the whole residue gives its retained amount directly.

The shape of the weight curve helps as well. Once conversion is complete, $x$ stays at 1 and the loss formula gives $dL/dt=r\,de/dt$. Continuing evaporation then appears as a continuing fall in weight at constant temperature. If no MoO$_2$ is still taking up oxygen, which could hide a loss, a flat curve limits the evaporation rate during that period. It does not tell you what left earlier.

### Would much oxide evaporate at 773 K?

Stoichiometry cannot answer this, but a rough transport estimate can. Treat the vapour as the trimer (MoO$_3$)$_3$, with molar mass $M_3=3M(\mathrm{MoO_3})$. For an ideal vapour over a solid of negligible volume, the vapour pressure $p$ obeys $d\ln p/dT=H/(kT^2)$, where $H$ is the sublimation enthalpy per trimer. Integrating from $T_0$ to $T$ at constant $H$ gives

$$
p(T)=p_0\exp\!\left[-\frac Hk\left(\frac1T-\frac1{T_0}\right)\right].
$$

I take the rough values $p_0=1$ Torr at $T_0=1000$ K and $H=3.4$ eV. At 773 K the exponent is about $-11.6$, and $p\approx9\times10^{-6}$ Torr.

In still air the vapour must diffuse from the powder to the mouth of the crucible. Let the gas column have height $h$ and open area $A$, with saturated vapour at the bottom and none at the top. The mass density at the bottom is $pM_3/(RT)$ by the ideal gas law. I neglect the net gas flow that the reaction draws into the crucible. In steady state the density then falls linearly to zero, and Fick's law gives the rate

$$
\frac{dm_{\rm evap}}{dt}=\frac{A D M_3\,p}{RTh}.
$$

With $A=0.2$ cm$^2$, $h=5$ mm and a rough diffusivity $D=0.3$ cm$^2$/s, this amounts to about $7\times10^{-5}$ mg in 2 h. The steady state is a fair assumption, because the diffusion time $h^2/D$ is only 0.8 s. The pressure is the least certain input, but even a hundredfold increase gives only 0.007 mg, far below the 2.01 mg to be explained.

The still air greatly lowers this loss. If vapour passed through the opening at its saturation density and no molecule came back, the flux would be the outward half of the Maxwell distribution, and the rate would be

$$
\frac{dm_{\rm evap}}{dt}=A\,p\sqrt{\frac{M_3}{2\pi RT}} .
$$

For the same pressure, area and time, this ceiling is 0.58 mg. It is not an estimate for still air, but it warns against carrying the conclusion over to vacuum.

Temperature matters even more. At 973 K, with $D$, $h$, $A$ and the time held fixed and oxide present throughout, the pressure is about 0.3 Torr and the still-air loss is 2.1 mg. Given the uncertain pressure, this is an order of magnitude, but it shows that evaporation can rival the exchange of atoms.

### How this compares with a real run

A sample of some tens of milligrams in a small open crucible is a realistic size for thermogravimetry. The complete conversion in 2 h is an assumption here: its rate depends on particle size, packing and air supply, and nothing above predicts it. A gas stream that shortens the stagnant column raises the evaporation rate as $1/h$. Humid air lies outside the estimate, because water vapour can form another volatile molybdenum species.

For the 773 K example, the larger errors come from the assumed composition:

- If 1 percent of the initial weight is moisture, the apparent loss is $0.01+0.99\times0.1007$, or 10.97 percent. Read as a dry sample, this gives a false Mo evaporation of 1.0 percent.
- If the oxide lacks 0.05 oxygen atom per Mo, the loss is 10.57 percent, and the false evaporation is about 0.6 percent.
- Buoyancy is smaller. Hot air is thinner and lifts the sample less, which adds an apparent 0.003 mg for rough densities of 5.0 and 4.7 g/cm$^3$ for sulfide and oxide. The crucible's own buoyancy must be removed with a blank run.

So your 17.99 mg is what full conversion with retained molybdenum predicts, and the transport estimate makes substantial evaporation unlikely in still, dry air at 773 K. To establish that the metal stayed, use the evolved sulfur to confirm that conversion was complete, or assay the molybdenum in the residue. The numerical output below lists the main values used here.

## Values computed for the example and the checks

```
Atomic weights O, S, Mo: 15.999, 32.06, 95.95 g/mol
Molar mass MoS2: 160.070 g/mol
Molar mass MoO3: 143.947 g/mol
Two S removed: 64.120 g/mol
Three O added: 47.997 g/mol
Net loss: 16.123 g/mol
O2 consumed, SO2 released per MoS2: 7/2 2
Residue ratio r: 0.89928
Loss for full conversion, Mo retained: 10.07 %
Loss for retained MoO2: 20.07 %
Loss limit with all Mo retained: 40.06 %
Initial mass: 20.00 mg
Initial amount: 0.12495 mmol
Final MoO3 mass: 17.986 mg
Solid mass lost: 2.014 mg
SO2 released: 16.007 mg
O2 consumed: 13.993 mg
Initial Mo mass: 11.989 mg
False Mo loss if missing mass is metal: 16.80 %
6 % loss: allowed Mo evaporation 0.00 to 6.00 %
6 % loss, no evaporation: conversion 59.57 %
15 % loss, only MoO3: Mo evaporation 5.48 to 15.00 %
Ledger conversion from SO2: 85.07 %
Ledger mass loss: 17.79 %
Ledger Mo evaporation inferred, counted: 10.25, 10.25 %
Temperature, hotter case: 773, 973 K; time 2 h
Rough vapour reference: 1 Torr at 1000 K
Rough trimer sublimation enthalpy: 3.4 eV
Rough diffusivity: 0.3 cm2/s
Gas column: 5.0 mm; opening 0.2 cm2
Diffusion relaxation time: 0.83 s
Vapour pressure at 773 K: 9.3e-06 Torr
Vapour pressure at 973 K: 0.33 Torr
Still-air evaporation at 773 K: 7.2e-05 mg
Same with 100 times the pressure: 7.2e-03 mg
Free-molecular ceiling at 773 K: 0.58 mg
Still-air evaporation at 973 K: 2.1 mg
Moisture assumed: 1.0 %; apparent loss 10.97 %
False Mo evaporation from moisture: 1.00 %
Oxygen deficiency: 0.05 per Mo; loss 10.57 %
False Mo evaporation from deficiency: 0.56 %
Balance error: 0.02 mg; error in Mo evaporation 0.11 %
Rough densities MoS2, MoO3: 5.0, 4.7 g/cm3
Apparent sample gain from buoyancy: 0.0031 mg
```
